# Appendix: The Esaki–Tsu drift velocity of a superlattice miniband

An electron driven along the axis of a superlattice has an energy that is periodic in its wavevector, and its velocity changes sign within each Brillouin zone. Combined with a single relaxation time, this gives a drift velocity that first rises with the field, passes through a maximum and then falls. The derivation below obtains the full curve for a nondegenerate electron gas at temperature $T$.

## 1. Premises and conventions

1. The superlattice has period $d$ along $z$. One miniband is occupied, and transitions to other minibands are left out.
2. The electron energy is the sum of a miniband part $E(k)$ and an in-plane part $E_\perp(\mathbf q)$. Here $k$ is the wavevector along $z$, with $-\pi/d<k\le\pi/d$, and $\mathbf q$ is the in-plane wavevector.
3. The states of adjacent periods are orthonormal and couple to nearest neighbours.
4. The electron charge is $-e$, with $e>0$. A uniform electric field of magnitude $F>0$ points along $-z$, so the force on an electron is $+eF$ along $+z$. Any part of the field that repeats with period $d$ and averages to zero belongs to the periodic potential and is contained in $E(k)$.
5. The electrons move semiclassically, $\hbar\,dk/dt=eF$, and their distribution $f(k,\mathbf q)$ is homogeneous in space and steady in time.
6. Scattering is described by one constant relaxation time $\tau$, which drives $f$ towards an equilibrium distribution $f_0$ of the same electron density.
7. The gas is nondegenerate, so $f_0\propto\exp[-(E+E_\perp)/k_BT]$, with $T$ the lattice temperature.

The symbols used throughout are

$$
u=kd,\qquad \omega_B=\frac{eFd}{\hbar},\qquad \beta=\omega_B\tau,\qquad a=\frac{\Delta}{2k_BT},
$$

where $\Delta$ is the full width of the miniband.

## 2. Miniband energy and velocity

Let the on-site energy be $\Delta/2$ and the coupling between neighbours $-\Delta/4$, with $\Delta>0$. The amplitudes $c_n$ on the periods $n$ obey

$$
E\,c_n=\frac{\Delta}{2}c_n-\frac{\Delta}{4}\left(c_{n+1}+c_{n-1}\right).
$$

Inserting the Bloch form $c_n=e^{inkd}$ gives

$$
E(k)=\frac{\Delta}{2}\left(1-\cos kd\right).
$$

The energy runs from 0 at $k=0$ to $\Delta$ at the zone boundary, which confirms that $\Delta$ is the full width. The velocity along $z$ is

$$
v(k)=\frac{1}{\hbar}\frac{dE}{dk}=\frac{\Delta d}{2\hbar}\sin kd .
$$

It does not depend on $\mathbf q$, because the two parts of the energy are additive. At the bottom of the miniband the effective mass is

$$
m^*=\frac{\hbar^2}{E''(0)}=\frac{2\hbar^2}{\Delta d^2}.
$$

## 3. Reduction to one dimension

For a homogeneous, steady distribution the Boltzmann equation reads

$$
\frac{eF}{\hbar}\frac{\partial f}{\partial k}=-\frac{f-f_0}{\tau}.
$$

The equation is linear and $\tau$ is constant, so it can be integrated over $\mathbf q$ term by term. Let $g(u)$ be the resulting distribution, normalised by

$$
\int_{-\pi}^{\pi}g(u)\,du=1,
$$

and let $g_0(u)$ be the corresponding equilibrium distribution. Both have the same normalising factor because $f$ and $f_0$ have the same density. With $\partial/\partial k=d\,\partial/\partial u$ and multiplication by $\tau$, the equation becomes

$$
\beta\,\frac{dg}{du}=g_0(u)-g(u). \tag{1}
$$

In equilibrium the in-plane Boltzmann factor integrates to a constant. Since $-E/k_BT=-a+a\cos u$, the factor $e^{-a}$ also cancels on normalisation, and

$$
g_0(u)=\frac{e^{a\cos u}}{\displaystyle\int_{-\pi}^{\pi}e^{a\cos u'}\,du'} . \tag{2}
$$

## 4. The steady distribution

The periodic solution of (1) is

$$
g(u)=\int_0^\infty e^{-s}\,g_0(u-\beta s)\,ds . \tag{3}
$$

To verify this, differentiate under the integral, which is permitted because $g_0$ is smooth and periodic and therefore has bounded derivatives:

$$
\beta\frac{dg}{du}=-\int_0^\infty e^{-s}\frac{d}{ds}g_0(u-\beta s)\,ds .
$$

Integration by parts turns the right-hand side into

$$
-\Big[e^{-s}g_0(u-\beta s)\Big]_0^\infty-\int_0^\infty e^{-s}g_0(u-\beta s)\,ds
=g_0(u)-g(u),
$$

as required. The solution is nonnegative, has period $2\pi$ and is normalised, because $g_0$ has these properties and $\int_0^\infty e^{-s}ds=1$.

It is also unique. The difference $h$ of two periodic solutions satisfies $\beta h'=-h$, hence $h=Ce^{-u/\beta}$. For $\beta>0$ this is periodic only if $C=0$.

Equation (3) has a direct reading. With $s=t/\tau$, an electron starts from the equilibrium distribution and is accelerated freely for a time $t$, during which $u$ grows by $\omega_Bt$. The times $t$ are distributed with probability density $e^{-t/\tau}/\tau$.

## 5. Average over the distribution

Let $\langle\cdot\rangle$ denote an average with $g$ and $\langle\cdot\rangle_0$ an average with $g_0$. Multiply (1) by $e^{iu}$ and integrate over one zone. On the left, integration by parts gives

$$
\beta\int_{-\pi}^{\pi}e^{iu}\frac{dg}{du}\,du
=\beta\Big[e^{iu}g\Big]_{-\pi}^{\pi}-i\beta\langle e^{iu}\rangle
=-i\beta\langle e^{iu}\rangle,
$$

where the boundary term vanishes by periodicity. The right-hand side gives $\langle e^{iu}\rangle_0-\langle e^{iu}\rangle$. Therefore

$$
\langle e^{iu}\rangle=\frac{\langle e^{iu}\rangle_0}{1-i\beta}
=\frac{1+i\beta}{1+\beta^2}\,\langle e^{iu}\rangle_0 .
$$

The function $g_0$ is even, so $\langle\sin u\rangle_0=0$ and $\langle e^{iu}\rangle_0=\langle\cos u\rangle_0$ is real. Separating real and imaginary parts yields

$$
\langle\cos u\rangle=\frac{\langle\cos u\rangle_0}{1+\beta^2},\qquad
\langle\sin u\rangle=\frac{\beta\,\langle\cos u\rangle_0}{1+\beta^2}. \tag{4}
$$

## 6. The thermal factor

The modified Bessel functions of integer order have the integral representation

$$
I_n(a)=\frac{1}{2\pi}\int_{-\pi}^{\pi}e^{a\cos u}\cos(nu)\,du .
$$

From (2) it follows that

$$
\langle\cos u\rangle_0=\frac{I_1(a)}{I_0(a)}\equiv r(a). \tag{5}
$$

Differentiating the ratio of integrals gives

$$
\frac{dr}{da}=\langle\cos^2u\rangle_0-\langle\cos u\rangle_0^2>0 ,
$$

since this is the variance of a quantity that is not constant. Thus $r$ increases with $\Delta/k_BT$. It starts at $r(0)=0$.

For small $a$, expansion of the exponential gives $r\simeq a\,\langle\cos^2u\rangle_{\text{uniform}}=a/2$. For large $a$, the distribution concentrates near $u=0$ and becomes a Gaussian of variance $1/a$. Then $\langle1-\cos u\rangle_0\simeq\langle u^2\rangle_0/2=1/(2a)$, so $r\simeq1-1/(2a)$, which tends to 1.

## 7. The drift velocity

The drift velocity is $v_d=(\Delta d/2\hbar)\langle\sin u\rangle$. With (4) and (5),

$$
\boxed{\;v_d=\frac{\Delta d}{2\hbar}\,
\frac{I_1(\Delta/2k_BT)}{I_0(\Delta/2k_BT)}\,
\frac{\omega_B\tau}{1+\omega_B^2\tau^2},\qquad
\omega_B=\frac{eFd}{\hbar}\;} \tag{6}
$$

It is positive, that is, along the force on the electrons. The three factors separate the miniband velocity scale, the thermal occupation and the dependence on field.

For $\beta\to0$ the velocity is $v_d=\mu_0F$, with the low-field mobility

$$
\mu_0=\frac{e\Delta d^2\tau}{2\hbar^2}\,r(a)=\frac{e\tau}{m^*}\,r(a). \tag{7}
$$

For $k_BT\gg\Delta$ the small-$a$ form of $r$ gives

$$
v_d\simeq\frac{\Delta^2d}{8\hbar k_BT}\,\frac{\beta}{1+\beta^2}.
$$

For $k_BT\ll\Delta$ the thermal factor tends to 1, within the premise of a nondegenerate gas.

**Energy balance.** Equation (4) also gives the mean miniband energy,

$$
\langle E\rangle=\frac{\Delta}{2}\left(1-\frac{r}{1+\beta^2}\right).
$$

The energy lost to scattering per electron and unit time is therefore

$$
\frac{\langle E\rangle-\langle E\rangle_0}{\tau}
=\frac{\Delta r}{2\tau}\,\frac{\beta^2}{1+\beta^2}=eFv_d ,
$$

where the last step uses $eF=\hbar\beta/(\tau d)$ and (6). The in-plane motion does not contribute: integrating the Boltzmann equation over $k$ removes the field term by periodicity and leaves the in-plane distribution at equilibrium. The power supplied by the field thus equals the power lost to scattering. As $\beta\to\infty$, the mean energy tends to the miniband centre $\Delta/2$, and the drift velocity tends to zero.

## 8. Peak and negative differential velocity

With $\Delta$, $d$, $T$ and $\tau$ held fixed, the field enters through $\beta$. Differentiating (6) gives

$$
\frac{dv_d}{dF}=\mu_0\,\frac{1-\beta^2}{(1+\beta^2)^2}. \tag{8}
$$

The derivative is positive for $\beta<1$, zero at $\beta=1$ and negative for $\beta>1$. The velocity therefore has a single maximum, at

$$
eF_pd=\frac{\hbar}{\tau},\qquad
v_p=\frac{\Delta d}{4\hbar}\,\frac{I_1(\Delta/2k_BT)}{I_0(\Delta/2k_BT)}. \tag{9}
$$

The peak field $F_p=\hbar/(e\tau d)$ contains neither $\Delta$ nor $T$, while both enter the peak velocity. Beyond $F_p$ the differential velocity is negative. In terms of the peak values,

$$
v_d=2v_p\,\frac{F/F_p}{1+(F/F_p)^2}. \tag{10}
$$

This expression is unchanged when $F/F_p$ is replaced by its inverse, so two fields with product $F_p^2$ give the same drift velocity.

The steepest descent follows from

$$
\frac{d^2}{d\beta^2}\,\frac{\beta}{1+\beta^2}=\frac{2\beta(\beta^2-3)}{(1+\beta^2)^3}.
$$

It lies at $\beta=\sqrt3$, where (8) gives $dv_d/dF=-\mu_0/8$.

The motion between scattering events explains the descent. An electron starting at $u_0$ has $u=u_0+\omega_Bt$, and integration of its velocity gives

$$
z(t)-z(0)=\frac{\Delta}{2eF}\left[\cos u_0-\cos(u_0+\omega_Bt)\right].
$$

This is a Bloch oscillation of total extent $\Delta/(eF)$. At the peak, $u$ advances by one radian in a time $\tau$. At higher fields it advances further in that time, and the velocities of opposite sign increasingly cancel in the average.

## 9. Illustration: a model GaN/AlGaN short-period superlattice

Consider a model GaN/AlGaN superlattice at $T=$ 300 K. Its assumed parameters are a period $d=$ 3 nm, a miniband width $\Delta=$ 80 meV and a relaxation time $\tau=$ 50 fs. The results are those of this model under the premises of Section 1.

**Thermal factor.** The argument is $a=\Delta/(2k_BT)=$ 1.55, which gives $r=I_1(a)/I_0(a)=$ 0.608.

**Peak.** The energy drop per period at the peak is $\hbar/\tau=$ 13.2 meV, which is smaller than the miniband width. Equation (9) gives

- a peak field $F_p=$ 4.39 × 10⁴ V/cm,
- a peak drift velocity $v_p=$ 5.54 × 10⁴ m/s.

At this field, the Bloch oscillation of an unscattered electron extends over $\Delta/(eF_pd)=$ 6.08 periods.

**Low field.** The effective mass at the miniband bottom is $m^*=$ 0.212 $m_e$, with $m_e$ the free-electron mass. Equation (7) then gives $\mu_0=$ 252 cm²/(V s).

**Velocity at selected fields.** Equations (6) and (8) give the following values.

| $F$ (V/cm) | $\omega_B\tau$ | $v_d$ (m/s) | $dv_d/dF$ (cm²/(V s)) |
|---|---|---|---|
| 20000 | 0.456 | 4.18 × 10⁴ | 137 |
| 100000 | 2.28 | 4.08 × 10⁴ | −27.6 |
| 200000 | 4.56 | 2.32 × 10⁴ | −10.5 |

The first field lies below the peak and the other two lie above it. Between the last two rows the field doubles, while the drift velocity falls from 4.08 × 10⁴ m/s to 2.32 × 10⁴ m/s: the model superlattice is in its range of negative differential velocity.